Why two polar media share exactly two interface phonons, part 2

A polar III-V channel (medium 1, z < 0) meets an oxide (medium 2, z > 0), each an undamped insulator with one polar lattice vibration. We seek the phonons of their interface in the electrostatic limit, E = −∇φ. Fields vary as e^(−iωt), and x = ω². In medium j the scaled ionic displacement w obeys

∂²w/∂t² = −T_j w + b_j E,

with b_j² = ε0 ε_j∞(L_j − T_j), T_j = ω_Tj² (transverse) and L_j = ω_Lj² (longitudinal). With D = ε0 ε_j E, the permittivity is

ε_j(x) = ε_j∞ (L_j − x)/(T_j − x),

negative only in the band T_j < x < L_j; ε_j∞ is its electronic part.

An interface phonon with in-plane wavevector q along x₁ has φ = φ0 e^(iqx₁) e^(−q|z|) and w = −A_j ∇[e^(iqx₁) e^(−q|z|)], where A_j = b_j φ0/(T_j − x). With S = ε_1∞ + ε_2∞,

x A_1 = [T_1 + b_1²/(ε0 S)] A_1 + [b_1 b_2/(ε0 S)] A_2,

x A_2 = [b_1 b_2/(ε0 S)] A_1 + [T_2 + b_2²/(ε0 S)] A_2.

Continuity of D_z gives s(x) = ε_1 + ε_2 = 0, or

A x² − B x + C = 0,

A = ε_1∞ + ε_2∞,

B = ε_1∞(L_1 + T_2) + ε_2∞(L_2 + T_1),

C = ε_1∞ L_1 T_2 + ε_2∞ L_2 T_1,

with roots x± = ω±². The slope

ds/dx = ε_1∞(L_1 − T_1)/(T_1 − x)² + ε_2∞(L_2 − T_2)/(T_2 − x)²

is positive, so s has one zero between neighbouring poles and one above the last. Separate bands (no common point) hold exactly one mode each; a mesh diagonalization confirms this. If one band is nested inside the other, the wide one holds both modes.

Example, in meV: channel ε_1∞ = 11, transverse 33, longitudinal 36; oxide ε_2∞ = 3, static permittivity 9, transverse 50, longitudinal 86.60. In meV², T_1 = 1089, L_1 = 1296, T_2 = 2500 and L_2 = 7500. The modes are x₋ = 1179, ħω₋ = 34.33 meV, and x₊ = 3644, ħω₊ = 60.37 meV.

**Q:** Is there a relation I can use without solving the quadratic?

**A:** The product of the roots is C/A. With the static permittivities ε_js = ε_j∞L_j/T_j, replace ε_j∞L_j by ε_jsT_j in C:

ω₊²ω₋² = ω_T1² ω_T2² (ε_1s + ε_2s)/(ε_1∞ + ε_2∞).

**Q:** What if the channel is silicon, which has no polar phonon?

**A:** Then ε_1 is a constant and the lattice of medium 1 carries no charge. One amplitude is left, and one mode. From ε_1(T_2 − x) + ε_2∞(L_2 − x) = 0,

x = (ε_1T_2 + ε_2∞L_2)/(ε_1 + ε_2∞) = T_2 (ε_1 + ε_2s)/(ε_1 + ε_2∞).

The second interface phonon of a III-V channel is there because the channel itself is polar.

**Q:** You speak of one phonon per band. Does that make one of them a vibration of the oxide and the other of the channel?

**A:** To a degree that can be calculated. The two displacement shapes are mirror images, so the kinetic energy in medium j is proportional to |A_j|² with the same factor on both sides. From A_j = b_jφ0/(T_j − x),

|A_j|² = ε0|φ0|² ε_j∞(L_j − T_j)/(T_j − x)² = ε0|φ0|² dε_j/dx.

The share of medium j is therefore

p_j = (dε_j/dx)/(ds/dx).

For the lower mode, dε_1/dx = 11 × 207/(89.8)² = 0.282 and dε_2/dx = 3 × 5000/(1321)² = 0.0086, in meV⁻². The channel's share is 0.282/0.291 = 0.97. For the upper mode the oxide has 0.97.

**Q:** The same number twice. Coincidence?

**A:** No. The pair (A_1, A_2) obeys two equations with a real symmetric matrix, so the two modes are perpendicular vectors in a plane. If one is (cos θ, sin θ), the other is (−sin θ, cos θ), and the squares change places.

**Q:** So the lower mode is almost the channel's own. Which of the two matters to an electron?

**A:** A full scattering rate needs the electron wavefunctions, which I have not treated. What follows from the results here is the reach, the thermal occupation and the relative size of the potential per phonon. At depth d the potential is reduced by e^(−qd), so small q reaches furthest. For an electron confined to one two-dimensional subband, and staying in it, absorption sets a lower limit on q. (An electron free to move along z can put the change of wavevector into its z-component, which the interface does not conserve, and then q has no lower limit.) An electron with wavevector k and mass m that absorbs ħω ends with k'² = k² + 2mω/ħ, and the least change of wavevector is k' − k. For m equal to 0.07 of the free mass and a kinetic energy equal to the thermal energy kT at 300 K (in kT, k is the Boltzmann constant), this is 0.115 nm⁻¹ for the lower mode and 0.180 nm⁻¹ for the upper. I use q = 0.2 nm⁻¹ below. At a depth of 10 nm the potential is then down to 0.135 of its value at the interface. With kT = 25.85 meV the mean phonon numbers 1/(e^(ħω/kT) − 1) are 0.36 and 0.11, so the lower mode offers more phonons for absorption. Each of them carries a weaker potential, however. The kinetic energy per area is proportional to ω²q(|A_1|² + |A_2|²) = ω²q ε0|φ0|² ds/dx, and for one phonon it is proportional to ħω, so |φ0|² per phonon goes as 1/(qω ds/dx). With ds/dx = 0.291 and 0.0118 meV⁻², this is 14 times larger for the upper mode, which outweighs the factor 3.4 in occupation. At equal q the oxide-like mode is the stronger absorber, by about 4; only its larger q, and hence shorter reach, works against it for electrons far from the interface.

**Q:** A transistor has a gate. Your oxide goes on for ever.

**A:** Let an ideal metal lie at z = t. The potential must vanish there, so in the oxide

φ = φ0 sinh[q(t − z)]/sinh(qt).

Its slope at z = 0 is −q coth(qt) φ0 instead of −qφ0, and the condition becomes

ε_1 + ε_2 coth(qt) = 0.

This is the old problem with ε_2∞ multiplied by coth(qt), while T_2 and L_2 are unchanged. The proof holds as before: there are two modes, one in each band. Their frequencies now depend on q, because t provides a length.

For t = 5 nm and q = 0.2 nm⁻¹, coth(1) = 1.313. The modes move to 34.14 and 62.40 meV, by −0.19 and +2.04 meV. The signs follow from the rising s. The gate adds (coth(qt) − 1)ε_2 to s. At the lower mode ε_2 > 0, so s is lifted and its zero moves down; at the upper mode ε_2 < 0, and the zero moves up.

**Q:** Nor does the oxide have one phonon. Real oxides have several.

**A:** That changes the count. Each further polar mode adds to s a term of the form f T/(T − x), where f > 0 is its contribution to the static permittivity. Such a term has a pole and rises on both sides of it. The argument with the slope then gives one root between each pair of neighbouring poles and one above the last. With N different transverse frequencies in the two media together there are N interface phonons.

As an example, replace the oxide's single mode by two, at 50 and 70 meV, each adding 3 to the static permittivity, with ε_2∞ and the static value kept. The interface phonons are then at 34.43, 53.62 and 78.59 meV. The channel-like mode hardly moves, but in place of the one at 60.37 meV there are two, roughly 7 meV below it and 18 meV above.

**Q:** Your lattices ring for ever. With damping, does "exactly two" still mean anything?

**A:** For weak damping there are still two resonances, now with widths. Add −γ_j ∂w/∂t to the lattice equation. With e^(−iωt) this replaces x by x + iγ_jω in ε_j. Let the root move from x to x + δ. To first order in small quantities,

(dε_1/dx)(δ + iγ_1ω) + (dε_2/dx)(δ + iγ_2ω) = 0.

Divide by ds/dx and use p_1 + p_2 = 1:

δ = −iω(p_1γ_1 + p_2γ_2).

Since δ = 2ω δω, the frequency gains the imaginary part −½(p_1γ_1 + p_2γ_2). The energy of the mode, which goes as the amplitude squared, decays at twice this rate, so the full width is

Γ = p_1γ_1 + p_2γ_2.

With rough widths of 0.3 meV for the channel and 5 meV for the oxide, the lower mode has 0.97 × 0.3 + 0.03 × 5 = 0.44 meV and the upper one 4.86 meV. The complex roots of the full damped equation give the same values to these digits, and the energies shift by less than 0.1 meV. Both widths are well below the 26 meV between the modes, so the two remain distinct.

**Q:** You still owe me the error from using electrostatics.

**A:** With the full equations the fields decay as e^(−κ_j|z|), where κ_j² = q² − ε_jω²/c². The magnetic field lies in the plane, perpendicular to q, and is continuous. The in-plane electric field is proportional to (1/ε_j) times the z-derivative of the magnetic field, which is +κ_1 below the interface and −κ_2 above it. Continuity gives κ_1/ε_1 = −κ_2/ε_2, or

ε_1κ_2 + ε_2κ_1 = 0.

For large q, κ_j ≈ q − ε_jω²/(2qc²). Inserting this and dividing by q,

s = ε_1ε_2 ω²/(q²c²) ≈ −ε_1² ω²/(q²c²),

where ε_2 ≈ −ε_1 was used in the small term. Since s is slightly negative and rises with x, both modes move down. At q = 0.2 nm⁻¹ the full condition gives shifts of −8 × 10⁻⁶ and −1.7 × 10⁻⁴ meV, which can be ignored. The approximation fails when q comes down to the order of √|ε_j| ω/c.

**Q:** There is one thing you have kept out so far. The channel is full of electrons.

**A:** They matter most when the channel is on. Put them in a sheet at the interface, where the potential of the mode is largest; in a real channel they lie some nanometres away. A potential φ0 gives each electron the energy V = −eφ0 and changes their number per area by χV, so the sheet carries the charge −eχV = e²χφ0. The normal component of D now jumps by this charge:

ε0 q(ε_1 + ε_2)φ0 = e²χφ0, so s = e²χ/(ε0q).

To find χ, let V mix the states k and k + q. To first order the corresponding element ρ of the density matrix obeys

ħω ρ = (E_(k+q) − E_k)ρ + V(f_k − f_(k+q)),

where f is the occupation and E_k the kinetic energy. Solving for ρ and summing over states and both spins, per unit area,

χ = Σ (f_k − f_(k+q))/(ħω + E_k − E_(k+q)).

The frequency is taken just above the real axis, and the result is continued below it for a decaying mode.

For 10¹¹ electrons per cm² at 300 K with classical occupations, the modes shift by −0.06 and +0.39 meV, and their widths grow by 0.2 and 2.4 meV because the phonons give energy to the electrons. With Fermi occupations the upper shift is +0.34 meV, and the other values change little. The right side of the equation has magnitude 2.5 and 1.7 at the two modes, against ε_1∞ + ε_2∞ = 14.

At 10¹² per cm² the classical value is ten times larger, 25 and 17, and exceeds 14. It is a rough estimate, because classical occupations need nλ²/2 ≪ 1, with n the density and λ² = 2πħ²/(mkT), and here nλ²/2 = 1.3; with Fermi occupations the values are 18 and 16. Still, for a sheet at the interface the carriers are then no small correction, and the count of two, derived without them, cannot be relied on. At a depth d the sheet feels a potential reduced by e^(−qd), and its own field is reduced by the same factor on the way back. For few carriers the effect is therefore smaller by e^(−2qd), which is 0.135 for d = 5 nm and q = 0.2 nm⁻¹. A sheet inside the channel also couples to the channel's longitudinal phonons and draws a further mode from them, near 35.9 meV for 10¹¹ per cm² at d = 5 nm. Whether the count holds in a device thus depends on the depth of the carriers as well as on their number.

**Q:** So how much of this may I carry over to a real oxide on a real III-V channel?

**A:** The channel values are close to those of GaAs as far as I know them. The oxide values are less realistic: aluminium oxide has several polar modes, and in an amorphous film they are broad. In the example, splitting its mode in two moved the oxide-like energy by 7 to 18 meV and raised the count to three. The gate moved it by about 2 meV at qt = 1, but this shift grows as qt falls, so under a thin oxide it can be just as large. An InGaAs channel has two polar modes of its own, which adds another. Bulk phonon dispersion hardly moves the energies: with a lattice constant a of about 0.57 nm, its rough measure (qa/2π)² is 3 × 10⁻⁴. It does add a width. The longitudinal branch of GaAs falls from 36 meV to about 30 meV across the zone, so the lower mode can decay into short longitudinal waves. The resulting width grows linearly with q and, in a continuum estimate with the ions held still at the interface, is 0.1 to 0.2 meV at q = 0.2 nm⁻¹. A thin channel has a second boundary. If it lies at 10 nm, the potential that reaches it is still 0.135 of its value at the interface, so it can alter the modes; I have not calculated by how much. It also carries interface phonons of its own, which add to the count. For two thick, undoped, one-mode media with separate bands, the count is two. For a given device, count the polar modes on both sides first, and then ask how many carriers are present and how far from the interface they lie. The remaining figures are in the numerical output.

Computed values

```
Pairs below are: lower mode, upper mode
random separate-band pairs tested: 10
channel eps_inf, static eps: 11.00, 13.09
channel TO, LO: 33.00, 36.00 meV
oxide eps_inf, static eps: 3.00, 9.00
oxide TO, LO: 50.00, 86.60 meV
interface phonons, closed form: 34.334, 60.368 meV
interface phonons, mesh model: 34.333, 60.371 meV
interface phonons, frequency: 8.302, 14.597 THz
channel eps at the modes: -14.353, 10.109
oxide eps at the modes: 14.353, -10.109
kinetic share in channel: 0.9705, 0.0295
kinetic share in oxide: 0.0295, 0.9705
temperature: 300 K
thermal energy kT: 25.85 meV
thermal occupation: 0.361, 0.107
electron mass / free mass: 0.07
wavevector q: 0.20 1/nm
least q, absorption at energy kT: 0.115, 0.180 1/nm
nested: wide band TO, LO: 40.0, 100.0 meV
nested: inner band TO, LO: 60.0, 70.0 meV
nested: eps_inf of both media: 5.0, 5.0
nested: both modes: 56.57, 82.76 meV
gate: oxide thickness: 5.0 nm
gate: coth(q t): 1.313
gate: modes: 34.142, 62.403 meV
gate: shifts: -0.192, 2.035 meV
two-mode oxide: TO energies: 50.0, 70.0 meV
two-mode oxide: three modes: 34.427, 53.622, 78.593 meV
damping: channel, oxide (rough): 0.3, 5.0 meV
damping: full widths of modes: 0.438, 4.862 meV
damping: shifts: 0.0037, -0.0567 meV
retardation shifts: -7.81e-06, -1.68e-04 meV
carriers: sheet density / 1e11: 1.0 cm^-2
carriers: shifts: -0.057, 0.393 meV
carriers: added full widths: 0.215, 2.438 meV
carrier term in eps sum, 1e11 cm^-2: 2.517, 1.703
carrier term, 1e12 cm^-2, classical: 25.168, 17.028
n lambda^2/2 at 1e11, 1e12 cm^-2: 0.132, 1.323
channel depth for field check: 10.0 nm
relative field at that depth: 0.135
lattice constant (rough): 0.57 nm
dispersion measure (q a/2pi)^2: 3.29e-04
```
